# Two-terminal resistance of a metallic nanotube: from ballistic to diffusive

A metallic single-walled carbon nanotube of length $L$ between two ideal contacts, with incoherent backscattering of mean free path $\lambda$, has the resistance

$$R=\frac{h}{4e^2}\left(1+\frac{L}{\lambda}\right).$$

The first term belongs to the contacts and the second to the tube. This page derives both terms from a balance of electron fluxes, checks the length dependence by a second route, and locates the voltage drops.

## Conventions and premises

The tube lies along $x$, from the source at $x=0$ to the drain at $x=L$. The elementary charge $e$ is positive. The source has the higher electrochemical potential, $\mu_S>\mu_D$, and the voltage is $V=(\mu_S-\mu_D)/e>0$. Electrons flow on balance toward $+x$. The symbol $I$ denotes the magnitude of the charge current, and $R=V/I$.

A *channel* is one band with one spin direction and one direction of travel. The premises are:

1. **Four channels each way.** At every energy that contributes to the current, two bands carry electrons to the right and two carry them to the left, one of each per valley. Spin doubles both numbers. No other subband takes part.
2. **Ideal contacts.** Electrons enter the tube with the Fermi distribution of the contact they come from. Electrons that reach a contact from inside the tube are absorbed without reflection.
3. **Elastic, incoherent scattering.** A scattering event conserves energy. Between events, probabilities are added and not amplitudes. Rates follow from Fermi's golden rule.
4. **One backscattering length.** An electron in any channel has the total probability $dx/\lambda$ of being turned into the opposite direction of travel on a path $dx$. The length $\lambda$ is independent of energy and position.
5. **Steady state** in time, with both contacts at the same temperature.

Premise 4 fixes the meaning of $\lambda$: it counts reversals alone. Suppose instead that $\ell$ is the mean path between scattering events of any kind, and that half of the events reverse the electron. The reversal probability per length is then $1/(2\ell)$, so $\lambda=2\ell$. Inserting $\ell$ for $\lambda$ would double the length-dependent term.

## Step 1: the flux carried by one channel

In one channel, the number of states per unit length in an interval $dk$ is $dk/2\pi$. The speed is $|v|=|dE/dk|/\hbar$, so the number of states per unit length in an energy interval $dE$ is

$$\frac{dk}{2\pi}=\frac{dE}{2\pi\hbar|v|}=\frac{dE}{h|v|}.$$

If a fraction $f$ of these states is occupied, the electrons passing a point per unit time number

$$|v|\,f\,\frac{dE}{h|v|}=\frac{f\,dE}{h}.$$

The speed cancels. Every channel carries the same flux per unit energy at the same occupation, whatever its band slope.

## Step 2: balance in each channel

Let $f_i(x,E)$ be the occupation of right-moving channel $i$ and $g_j(x,E)$ that of left-moving channel $j$, with $i,j=1,\dots,4$.

The golden rule gives the rate from channel $i$ to channel $j$ as

$$\Gamma_{i\to j}=\frac{2\pi}{\hbar}\,W_{ij}\,\frac{1}{h|v_j|},$$

where $W_{ij}$ is the squared matrix element per unit length of tube, summed over the scatterers, and the last factor is the density of final states from Step 1. Dividing by the speed $|v_i|$ turns the rate into a probability per unit path:

$$b_{ij}=\frac{\Gamma_{i\to j}}{|v_i|}=\frac{2\pi}{\hbar h}\,\frac{W_{ij}}{|v_i||v_j|}.$$

The scattering potential is Hermitian, so $W_{ij}=W_{ji}$. The probability per unit path is therefore the same for a transition and its reverse.

The Pauli principle requires an empty final state. The net loss from $i$ to $j$ is thus proportional to

$$f_i(1-g_j)-g_j(1-f_i)=f_i-g_j.$$

The products cancel, and the balance is linear in the occupations without any assumption of small bias.

Write $b_{ij}$ for transitions between right-mover $i$ and left-mover $j$, $a_{ik}$ for those among right-movers, and $c_{jk}$ for those among left-movers. The matrices $a$ and $c$ are symmetric. In the steady state the flux changes along the path through scattering alone:

$$\frac{df_i}{dx}=-\sum_j b_{ij}(f_i-g_j)-\sum_k a_{ik}(f_i-f_k),$$

$$-\frac{dg_j}{dx}=-\sum_i b_{ij}(g_j-f_i)-\sum_k c_{jk}(g_j-g_k).$$

The minus sign on the left of the second line appears because left-movers travel toward $-x$.

## Step 3: from eight equations to two

Define the mean occupations

$$F=\frac14\sum_i f_i,\qquad G=\frac14\sum_j g_j.$$

Sum the first set of equations over $i$. In the double sum with $a_{ik}$, exchanging the names $i$ and $k$ reverses the sign of $f_i-f_k$ and leaves $a_{ik}$ unchanged. The sum equals its own negative and vanishes. The same holds for $c_{jk}$. Scattering that keeps the direction of travel, including scattering between valleys, thus leaves the total flux unchanged.

Premise 4 applied to right-movers and to left-movers gives

$$\sum_j b_{ij}=\frac1\lambda\quad\text{for each }i,\qquad \sum_i b_{ij}=\frac1\lambda\quad\text{for each }j.$$

The backscattering terms then contain the mean occupations alone, and the result is

$$\frac{dF}{dx}=-\frac{F-G}{\lambda},\qquad \frac{dG}{dx}=-\frac{F-G}{\lambda}.$$

The individual entries $b_{ij}$ have dropped out. They may differ from one pair of channels to another as long as the row and column sums are equal.

## Step 4: solution between ideal contacts

Subtracting the two equations gives $d(F-G)/dx=0$. The difference $D=F-G$ is constant along the tube, which expresses conservation of the net flux at each energy. The first equation then integrates to a straight line.

Premise 2 supplies the boundary values $F(0)=f_S(E)$ and $G(L)=f_D(E)$, where $f_S$ and $f_D$ are the Fermi functions of source and drain. Hence

$$F(x)=f_S-D\frac{x}{\lambda},\qquad G(x)=F(x)-D.$$

Setting $x=L$ in the second expression gives

$$f_D=f_S-D\left(1+\frac L\lambda\right)\quad\Longrightarrow\quad D=\frac{f_S-f_D}{1+L/\lambda}.$$

Without scattering the difference would be $f_S-f_D$. The ratio of the two is the transmission probability

$$T=\frac{1}{1+L/\lambda}=\frac{\lambda}{\lambda+L}.$$

The decay is algebraic and not exponential. The factor $e^{-L/\lambda}$ is the probability of crossing without any reversal. An electron that has been reversed can be reversed again and still reach the drain, and $T$ includes those paths.

## Step 5: current and resistance

Four channels carry the net flux $4D\,dE/h$ in each energy interval. The current is

$$I=\frac{4e}{h}\int D\,dE=\frac{4e}{h}\,T\int_{-\infty}^{\infty}(f_S-f_D)\,dE.$$

The factor $T$ stands before the integral because $\lambda$ is independent of energy. To evaluate the integral, write both Fermi functions as $\varphi(E-\mu)$ with the common temperature, and express their difference through the derivative $\varphi'$:

$$\int_{-\infty}^{\infty}(f_S-f_D)\,dE=\int_{\mu_D}^{\mu_S}d\mu\int_{-\infty}^{\infty}\bigl[-\varphi'(E-\mu)\bigr]dE.$$

The inner integral is $\varphi(-\infty)-\varphi(\infty)=1$. The result is $\mu_S-\mu_D=eV$ at any temperature. Therefore

$$I=\frac{4e^2}{h}\,T\,V,\qquad R=\frac VI=\frac{h}{4e^2}\,\frac1T=\frac{h}{4e^2}\left(1+\frac L\lambda\right).$$

Temperature enters $R$ through $\lambda$ alone.

## Second route: a chain of separate scatterers

The same length dependence follows from counting reflections. Take two scatterers in series with transmission probabilities $T_1,T_2$ and reflection probabilities $R_1=1-T_1$, $R_2=1-T_2$, equal for all channels and both directions. An electron can pass both directly, or after one, two or more round trips between them. Adding probabilities gives

$$T_{12}=T_1T_2\sum_{n=0}^{\infty}(R_1R_2)^n=\frac{T_1T_2}{1-R_1R_2}.$$

Now form the ratio of reflection to transmission:

$$\frac{1-T_{12}}{T_{12}}=\frac{1-R_1R_2-T_1T_2}{T_1T_2}.$$

With $T_1T_2=1-R_1-R_2+R_1R_2$ the numerator becomes $R_1+R_2-2R_1R_2=R_1T_2+R_2T_1$, so

$$\frac{1-T_{12}}{T_{12}}=\frac{R_1}{T_1}+\frac{R_2}{T_2}.$$

The ratio is additive. For $N$ equal scatterers with reflection probability $r$,

$$\frac{1-T}{T}=\frac{Nr}{1-r}.$$

Let the scatterers have the number $\nu$ per unit length, so that $N=\nu L$. The right-hand side equals $L/\lambda$ with

$$\lambda=\frac{1-r}{\nu r},$$

and $T=1/(1+L/\lambda)$ follows again. For $r\to0$ at fixed $\nu r$, this length tends to $1/(\nu r)$, the inverse reversal probability per unit path of premise 4.

## Where the voltage drops

Right-movers and left-movers have different occupations inside the tube, so each group gets its own electrochemical potential. Define $\mu_+(x)$ and $\mu_-(x)$ by

$$\mu_+-\mu_D=\int(F-f_D)\,dE,\qquad \mu_--\mu_D=\int(G-f_D)\,dE.$$

Integrating the solution of Step 4 over energy gives

$$\mu_+(x)=\mu_S-\Delta\,\frac x\lambda,\qquad \mu_-(x)=\mu_+(x)-\Delta,\qquad \Delta=\frac{eV}{1+L/\lambda}.$$

Take the mean $\bar\mu=(\mu_++\mu_-)/2$ as the local potential. Its values at the two ends are

$$\bar\mu(0)=\mu_S-\frac\Delta2,\qquad \bar\mu(L)=\mu_D+\frac\Delta2.$$

There is a step $\Delta/2$ at each contact and a linear fall $\Delta L/\lambda$ in between. Since $I=(4e/h)\Delta$, dividing each drop by $eI$ splits the resistance into three parts in series:

$$R=\underbrace{\frac{h}{8e^2}}_{\text{source}}+\underbrace{\frac{h}{4e^2}\frac L\lambda}_{\text{tube}}+\underbrace{\frac{h}{8e^2}}_{\text{drain}}.$$

The contact terms remain when the tube has no scatterers. They arise because each contact fills one direction of travel alone, while the local potential averages over both.

## Consequences

**Lower bound.** Since $T\le1$, the premises imply

$$R\ge R_Q=\frac{h}{4e^2},$$

which is 6.45 kΩ. The bound depends on the number of channels. With $M$ channels in each direction, spin included, and the other premises unchanged, the factor 4 in Steps 3 and 5 becomes $M$, and the bound becomes $h/(Me^2)$. A tube in which further subbands conduct can therefore lie below $h/4e^2$.

**Ballistic and diffusive ends.** The resistance is linear in $L$ at every length. For $L\ll\lambda$ the contact term dominates and $R\to R_Q$. For $L\gg\lambda$ the tube term dominates and $R\to R_QL/\lambda$. The two terms are equal at $L=\lambda$.

**Resistance per length.** Dividing the result by $L$ gives

$$\frac RL=R_Q\left(\frac1L+\frac1\lambda\right).$$

This quotient grows as the tube gets shorter. It is not a property of the tube alone, whereas the slope $dR/dL=R_Q/\lambda$ is.

**Imperfect contacts.** Let the interfaces at source and drain transmit with probabilities $T_S$ and $T_D$, equal for all channels, and let them scatter incoherently with the rest. The additive ratio of the second route then gives

$$R=R_Q\left(1+\frac{1-T_S}{T_S}+\frac{1-T_D}{T_D}+\frac L\lambda\right).$$

Contact reflection raises the intercept of $R$ against $L$ and leaves the slope unchanged. If tubes of different length share the same $\lambda$, $T_S$ and $T_D$, two of them suffice to find the mean free path:

$$\lambda=R_Q\,\frac{L_2-L_1}{R(L_2)-R(L_1)}.$$

## Numerical illustration: a via tube

Consider a model via formed by one metallic tube of height 50 nm between ideal contacts at 300 K. The backscattering mean free path is assumed to be 200 nm, and the applied voltage is 10 mV. The results below are those of this model.

The ratio of height to mean free path is $L/\lambda=$ 0.250, so the transmission probability is $T=$ 0.800. The resistance follows as

$$R=R_Q\left(1+\frac L\lambda\right)=\frac{R_Q}{T},$$

with these contributions:

| Part | Resistance (kΩ) | Voltage drop (mV) |
|---|---|---|
| Source contact, $R_Q/2$ | 3.23 | 4 |
| Tube, $R_QL/\lambda$ | 1.61 | 2 |
| Drain contact, $R_Q/2$ | 3.23 | 4 |
| Total | 8.07 | 10 |

The current is 1.24 µA. The two contacts together take the larger part of the voltage, because the tube is shorter than its mean free path. Halving the height at the same $\lambda$ would lower the total resistance to 7.26 kΩ, a reduction of 10 %, since the contact term does not depend on height.